# Perdew-Zunger orbital equations, the Pederson condition and exact exchange: a program that tests the result

```python
"""Perdew-Zunger (PZ) self-interaction correction, tested on H and H2O.

Result under test: E_PZ = E[n] - sum_i delta_i over occupied spin orbitals,
delta_i = U[n_i] + E_x[n_i,0], is stationary when
    h_i phi_i = sum_j phi_j lambda_ji   and   <phi_j| w_i - w_j |phi_i> = 0,
where w_i = v_H[n_i] + v_x[n_i,0], h_i = h_KS - w_i and
lambda_ji = <phi_j|h_i|phi_i>.  For exact exchange every delta_i is zero.
U: Hartree energy; n_i = |phi_i|^2.  Energies in hartree, lengths in bohr.
Water is spin restricted: each spatial orbital is used once for each spin.
"""
import numpy as np
from scipy import constants, integrate, linalg, optimize
from pyscf import ao2mo, dft, gto, scf

rng = np.random.default_rng(7)
HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
CX = -0.75 * (3 / np.pi) ** (1 / 3)      # unpolarized LDA exchange constant
POL = 2 ** (1 / 3)                       # factor for full spin polarization

# ---------- hydrogen 1s density: radial quadrature against closed forms
def n_h(r):
    return np.exp(-2 * r) / np.pi

def shell(r):
    return 4 * np.pi * r * r * n_h(r)

def enclosed(r):
    return integrate.quad(shell, 0, r)[0]

u_h = integrate.quad(lambda r: shell(r) * enclosed(r) / r, 0, 25)[0]
x_h = POL * CX * integrate.quad(lambda r: shell(r) * n_h(r) ** (1 / 3), 0, 40)[0]
assert abs(u_h - 5 / 16) < 1e-7
assert abs(x_h + 81 / 256 * (6 / np.pi**2) ** (1 / 3)) < 1e-7

# ---------- water: reference LDA-exchange and Hartree-Fock calculations
bond, angle = 0.96, 104.5
half = np.radians(angle / 2)
mol = gto.M(atom=[["O", (0, 0, 0)],
                  ["H", (0, bond * np.sin(half), bond * np.cos(half))],
                  ["H", (0, -bond * np.sin(half), bond * np.cos(half))]],
            basis="cc-pvdz", unit="Angstrom", verbose=0)
ks = dft.RKS(mol)
ks.xc = "lda,"
ks.grids.level = 2
ks.conv_tol = 1e-11
ks.kernel()
hf = scf.RHF(mol)
hf.conv_tol = 1e-12
hf.kernel()
assert ks.converged and hf.converged

# All matrices below are in the orthonormal basis of the LDA orbitals.
basis = ks.mo_coeff
nmo, nocc = basis.shape[1], mol.nelectron // 2
core = basis.T @ ks.get_hcore() @ basis
eri = ao2mo.kernel(mol, basis, compact=False).reshape(nmo**2, nmo**2)
eri4 = eri.reshape(nmo, nmo, nmo, nmo)
weights = ks.grids.weights
on_grid = dft.numint.eval_ao(mol, ks.grids.coords) @ basis
e_nuc = mol.energy_nuc()

def orbital_matrices(c):
    """One-orbital density matrices and their Hartree matrices."""
    p = np.einsum("pi,qi->ipq", c, c.conj()).real
    return p, (p.reshape(nocc, -1) @ eri).reshape(nocc, nmo, nmo)

def pieces(c):
    """E_LDA, U[n_i], E_x[n_i,0], h_KS phi_i and w_i phi_i."""
    phi = on_grid @ c
    dens = abs(phi) ** 2
    root = np.cbrt(dens)
    total = 2 * dens.sum(1)
    root_total = np.cbrt(total)
    p, j = orbital_matrices(c)
    p_tot, j_tot = 2 * p.sum(0), 2 * j.sum(0)
    hartree = 0.5 * np.einsum("ipq,ipq->i", j, p)
    exchange = POL * CX * (weights @ (dens * root))
    e_lda = (e_nuc + np.sum((core + 0.5 * j_tot) * p_tot)
             + CX * weights @ (total * root_total))
    v_tot = 4 / 3 * CX * root_total * weights
    v_orb = 4 / 3 * POL * CX * root * weights[:, None]
    h_phi = (core + j_tot) @ c + on_grid.T @ (v_tot[:, None] * phi)
    w_phi = np.einsum("ipq,qi->pi", j, c) + on_grid.T @ (v_orb * phi)
    return e_lda, hartree, exchange, h_phi, w_phi

def e_pz(c):
    e_lda, hartree, exchange, _, _ = pieces(c)
    return e_lda - 2 * np.sum(hartree + exchange)

def pederson(c):
    """Matrix of <phi_j| w_i - w_j |phi_i>."""
    w = c.conj().T @ pieces(c)[4]
    return w - w.conj().T

def anti_hermitian(n):
    a = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
    a = a - a.conj().T
    return a / np.linalg.norm(a)

canonical = np.eye(nmo)[:, :nocc]
parts_can = pieces(canonical)
n_electrons = weights @ (2 * (on_grid[:, :nocc] ** 2).sum(1))
assert abs(parts_can[0] - ks.e_tot) < 1e-6
assert abs(n_electrons - mol.nelectron) < 5e-3

# Spin-polarized exchange of one orbital density, checked against libxc.
dens0 = on_grid[:, nocc - 1] ** 2
eps_x = dft.libxc.eval_xc("LDA_X", np.array([dens0, 0 * dens0]), spin=1)[0]
assert abs(weights @ (dens0 * eps_x) - parts_can[2][-1]) < 1e-6

# ---------- derivatives: finite differences of the energy against formulas
step = 1e-4
c_test = canonical @ linalg.expm(3 * anti_hermitian(nocc))
a = anti_hermitian(nocc)
fd_rot = (e_pz(c_test @ linalg.expm(step * a))
          - e_pz(c_test @ linalg.expm(-step * a))) / (2 * step)
formula_rot = 2 * np.trace(a @ pederson(c_test)).real
assert abs(fd_rot - formula_rot) < 1e-6 and abs(formula_rot) > 1e-3
k = anti_hermitian(nmo)
fd_all = (e_pz(linalg.expm(step * k) @ c_test)
          - e_pz(linalg.expm(-step * k) @ c_test)) / (2 * step)
parts = pieces(c_test)
formula_all = 4 * np.sum((k @ c_test).conj() * (parts[3] - parts[4])).real
assert abs(fd_all - formula_all) < 1e-6 and abs(formula_all) > 1e-3
assert abs(parts[0] - parts_can[0]) < 1e-9      # E_LDA ignores the rotation

# ---------- minimization over real orthonormal orbitals
def orthonormalize(x):
    s, v = np.linalg.eigh(x.T @ x)
    return x @ (v / np.sqrt(s)) @ v.T, s, v

def objective(flat, frame):
    """E_PZ and gradient for orbitals frame @ x (x.T x)^(-1/2)."""
    x = flat.reshape(frame.shape[1], nocc)
    y, s, v = orthonormalize(x)
    e_lda, hartree, exchange, h_phi, w_phi = pieces(frame @ y)
    g = frame.T @ (4 * (h_phi - w_phi))
    q = np.sqrt(s)
    f = -1 / (np.outer(q, q) * (q[:, None] + q[None, :]))
    m = v @ (f * (v.T @ x.T @ g @ v)) @ v.T
    grad = g @ (v / q) @ v.T + x @ (m + m.T)
    return e_lda - 2 * np.sum(hartree + exchange), grad.ravel()

def minimize(x, frame):
    for _ in range(2):
        res = optimize.minimize(objective, x.ravel(), args=(frame,), jac=True,
                                method="BFGS",
                                options={"gtol": 3e-6, "maxiter": 600})
        x = orthonormalize(res.x.reshape(x.shape))[0]
    return frame @ x

starts = [np.linalg.qr(rng.normal(size=(nocc, nocc)))[0] for _ in range(4)]
rotated_sets = [minimize(x, canonical) for x in starts]
rotated = min(rotated_sets, key=e_pz)
relaxed = minimize(rotated, np.eye(nmo))
e_can, e_rot, e_min = e_pz(canonical), e_pz(rotated), e_pz(relaxed)
assert e_min < e_rot < e_can

parts_min = pieces(relaxed)
h_i_phi = parts_min[3] - parts_min[4]
lam = relaxed.T @ h_i_phi
residual = abs(h_i_phi - relaxed @ lam).max()
ped_can, ped_min = abs(pederson(canonical)).max(), abs(pederson(relaxed)).max()
assert residual < 2e-5 and ped_min < 2e-5 and ped_can > 1e-3
assert abs(lam - lam.T).max() < 2e-5
lam_eig, lam_vec = np.linalg.eigh((lam + lam.T) / 2)
rise = e_pz(relaxed @ lam_vec) - e_min
assert rise > 1e-3                       # eigenvectors of lambda do not solve

# Curvature of E_PZ for imaginary rotations away from the real solution.
pairs = [(i, j) for i in range(nocc) for j in range(i)]
generators = []
for i, j in pairs:
    g = np.zeros((nocc, nocc))
    g[i, j] = g[j, i] = 1
    generators.append(g)

def curvature(g, t=1e-2):
    return 2 * (e_pz(relaxed @ linalg.expm(1j * t * g)) - e_min) / t**2

diag = [curvature(g) for g in generators]
hess = np.diag(diag)
for i in range(len(pairs)):
    for j in range(i):
        both = curvature(generators[i] + generators[j])
        hess[i, j] = hess[j, i] = (both - diag[i] - diag[j]) / 2
lowest_curvature = np.linalg.eigvalsh(hess)[0]

# ---------- exact exchange: randomly rotated Hartree-Fock orbitals
hf_occ = basis.T @ mol.intor("int1e_ovlp") @ hf.mo_coeff[:, :nocc]
c_x = hf_occ @ np.linalg.qr(rng.normal(size=(nocc, nocc)))[0]
p, j = orbital_matrices(c_x)
kx = np.einsum("prsq,irs->ipq", eri4, p, optimize=True)
delta_exact = 0.5 * np.einsum("ipq,ipq->i", j - kx, p)
action = np.einsum("ipq,qi->pi", j - kx, c_x)
other = np.linalg.norm((j[0] - kx[0]) @ c_x[:, 1])
assert abs(delta_exact).max() < 1e-10 and abs(action).max() < 1e-10
assert other > 1e-3                      # J_i - K_i is not the zero operator
fock = core + 2 * j.sum(0) - kx.sum(0)
e_exact = e_nuc + np.sum((core + fock) * p.sum(0)) - 2 * delta_exact.sum()
lam_x = c_x.T @ (fock @ c_x - action)
assert abs(e_exact - hf.e_tot) < 1e-8
assert abs(lam_x - lam_x.T).max() < 1e-9
assert np.allclose(np.linalg.eigvalsh(lam_x), hf.mo_energy[:nocc], atol=1e-5)

# Hybrid fraction, and LDA correlation left over beside exact exchange.
fraction = 0.25
parts_x = pieces(c_x)
k_energy = -0.5 * np.einsum("ipq,ipq->i", kx, p)
sic_lda = 2 * np.sum(parts_x[1] + parts_x[2])
sic_hybrid = 2 * np.sum(parts_x[1] + fraction * k_energy
                        + (1 - fraction) * parts_x[2])
assert abs(sic_hybrid - (1 - fraction) * sic_lda) < 1e-9
corr_left = 0.0
for dens in (abs(on_grid @ c_x) ** 2).T:
    dens = np.ascontiguousarray(dens)
    eps_c = dft.libxc.eval_xc("LDA_C_PW", np.array([dens, 0 * dens]), spin=1)[0]
    corr_left += 2 * weights @ (dens * eps_c)
assert corr_left < -1e-3

# ---------- output
pos = np.einsum("pi,xpq,qj->xij", basis, mol.intor("int1e_r"), basis,
                optimize=True)
pos2 = basis.T @ mol.intor("int1e_r2") @ basis

def table(name, c):
    _, hartree, exchange, _, _ = pieces(c)
    print(name + ": U, E_x, delta (hartree); centroid-O, spread (bohr)")
    spread_sum = 0.0
    for i in range(nocc):
        v = c[:, i]
        center = np.einsum("p,xpq,q->x", v, pos, v)
        var = v @ pos2 @ v - center @ center
        spread_sum += var
        print(f"  {i + 1}: {hartree[i]:.5f} {exchange[i]:.5f} "
              f"{hartree[i] + exchange[i]:.5f}; "
              f"{np.linalg.norm(center):.3f} {np.sqrt(var):.3f}")
    print(f"  sum of squared spreads: {spread_sum:.4f} bohr^2")

print(f"H 1s Hartree energy: {u_h:.6f} hartree")
print(f"H 1s LDA exchange energy: {x_h:.6f} hartree")
print(f"H 1s delta: {u_h + x_h:.6f} hartree")
print(f"Water O-H length: {bond:.2f} angstrom; angle: {angle:.1f} degree")
print(f"Basis functions: {nmo}; occupied spatial orbitals: {nocc}")
print(f"Grid points: {len(weights)}; electrons on grid: {n_electrons:.6f}")
print(f"Rotation derivative, finite difference: {fd_rot:.7f} hartree")
print(f"Rotation derivative, formula: {formula_rot:.7f} hartree")
print(f"General derivative, finite difference: {fd_all:.7f} hartree")
print(f"General derivative, formula: {formula_all:.7f} hartree")
print(f"LDA-exchange energy: {ks.e_tot:.6f} hartree")
print(f"E_PZ, canonical LDA orbitals: {e_can:.6f} hartree")
print("E_PZ, rotated, each start (hartree):",
      " ".join(f"{e_pz(c):.6f}" for c in rotated_sets))
print(f"E_PZ, best rotation, same density: {e_rot:.6f} hartree")
print(f"E_PZ, all orbitals relaxed: {e_min:.6f} hartree")
print(f"Gain from rotation: {e_can - e_rot:.6f} hartree"
      f" = {(e_can - e_rot) * HARTREE_EV:.3f} eV")
print(f"Further gain from relaxation: {e_rot - e_min:.6f} hartree")
table("Canonical LDA", canonical)
table("Relaxed PZ", relaxed)
print(f"Largest Pederson element, canonical: {ped_can:.5f} hartree")
print(f"Largest Pederson element, relaxed: {ped_min:.1e} hartree")
print(f"Largest orbital-equation residual: {residual:.1e} hartree")
print(f"Largest off-diagonal lambda: "
      f"{abs(lam - np.diag(np.diag(lam))).max():.5f} hartree")
print("Eigenvalues of lambda (hartree):",
      " ".join(f"{e:.5f}" for e in lam_eig))
print(f"Energy rise with eigenvectors of lambda: {rise:.6f} hartree")
print(f"Lowest imaginary-rotation curvature: {lowest_curvature:.5f} hartree")
print(f"Highest occupied level, LDA: {ks.mo_energy[nocc - 1]:.5f} hartree"
      f" = {ks.mo_energy[nocc - 1] * HARTREE_EV:.2f} eV")
print(f"Highest occupied level, PZ: {lam_eig[-1]:.5f} hartree"
      f" = {lam_eig[-1] * HARTREE_EV:.2f} eV")
print(f"Highest occupied level, HF: {hf.mo_energy[nocc - 1]:.5f} hartree"
      f" = {hf.mo_energy[nocc - 1] * HARTREE_EV:.2f} eV")
print(f"Hartree-Fock energy: {hf.e_tot:.6f} hartree")
print(f"PZ energy with exact exchange: {e_exact:.6f} hartree")
print(f"Largest |delta| with exact exchange: {abs(delta_exact).max():.1e} hartree")
print(f"Norm of (J_1-K_1) phi_2: {other:.5f} hartree")
print(f"Sum of delta, LDA exchange, rotated HF orbitals: {sic_lda:.6f} hartree")
print(f"Same sum, exact fraction {fraction:.2f}: {sic_hybrid:.6f} hartree")
print(f"Same sum, exact exchange + LDA correlation: {corr_left:.6f} hartree")
print("all assertions hold")
```

Printed output:

```
H 1s Hartree energy: 0.312500 hartree
H 1s LDA exchange energy: -0.268037 hartree
H 1s delta: 0.044463 hartree
Water O-H length: 0.96 angstrom; angle: 104.5 degree
Basis functions: 24; occupied spatial orbitals: 5
Grid points: 21952; electrons on grid: 9.999999
Rotation derivative, finite difference: -0.0279856 hartree
Rotation derivative, formula: -0.0279856 hartree
General derivative, finite difference: 0.0481201 hartree
General derivative, formula: 0.0481201 hartree
LDA-exchange energy: -75.190005 hartree
E_PZ, canonical LDA orbitals: -76.070066 hartree
E_PZ, rotated, each start (hartree): -76.266197 -76.266197 -76.266197 -76.266197
E_PZ, best rotation, same density: -76.266197 hartree
E_PZ, all orbitals relaxed: -76.274347 hartree
Gain from rotation: 0.196132 hartree = 5.337 eV
Further gain from relaxation: 0.008150 hartree
Canonical LDA: U, E_x, delta (hartree); centroid-O, spread (bohr)
  1: 2.36000 -2.02731 0.33269; 0.000 0.233
  2: 0.37851 -0.33387 0.04464; 0.414 1.348
  3: 0.32824 -0.31498 0.01326; 0.432 1.692
  4: 0.37080 -0.34418 0.02663; 0.161 1.548
  5: 0.37848 -0.35567 0.02281; 0.050 1.467
  sum of squared spreads: 9.2827 bohr^2
Relaxed PZ: U, E_x, delta (hartree); centroid-O, spread (bohr)
  1: 0.42036 -0.36990 0.05045; 1.019 1.291
  2: 0.44490 -0.39319 0.05172; 0.580 1.275
  3: 2.42280 -2.08094 0.34185; 0.000 0.244
  4: 0.44490 -0.39319 0.05172; 0.580 1.275
  5: 0.42036 -0.36990 0.05045; 1.019 1.291
  sum of squared spreads: 6.6440 bohr^2
Largest Pederson element, canonical: 0.13687 hartree
Largest Pederson element, relaxed: 2.9e-07 hartree
Largest orbital-equation residual: 6.9e-07 hartree
Largest off-diagonal lambda: 1.02596 hartree
Eigenvalues of lambda (hartree): -20.49780 -1.21537 -0.71185 -0.57177 -0.49527
Energy rise with eigenvectors of lambda: 0.208351 hartree
Lowest imaginary-rotation curvature: -0.34214 hartree
Highest occupied level, LDA: -0.17492 hartree = -4.76 eV
Highest occupied level, PZ: -0.49527 hartree = -13.48 eV
Highest occupied level, HF: -0.49295 hartree = -13.41 eV
Hartree-Fock energy: -76.026654 hartree
PZ energy with exact exchange: -76.026654 hartree
Largest |delta| with exact exchange: 1.2e-15 hartree
Norm of (J_1-K_1) phi_2: 0.62082 hartree
Sum of delta, LDA exchange, rotated HF orbitals: 0.807130 hartree
Same sum, exact fraction 0.25: 0.605347 hartree
Same sum, exact exchange + LDA correlation: -0.289937 hartree
all assertions hold
```
